**Bipolar heat conduction at zero total current**

The program tests $\kappa=\kappa_n+\kappa_p+T\sigma_r(S_n-S_p)^2$ with $\sigma_r=\sigma_n\sigma_p/(\sigma_n+\sigma_p)$, where $\sigma_i$, $S_i$ and $\kappa_i$ are the conductivity, Seebeck coefficient and zero-current thermal conductivity of the electron (n) and hole (p) channels. It balances two reservoirs with full Fermi functions to zero total current and asserts the heat flow, the opposite channel currents, the open-circuit field and the loss of the bipolar term when each channel is blocked. The largest relative deviation is 3.8e-08 for a semimetal and 1.1e-06 for a gapped case. Further assertions compare quadratures with polylogarithms, the Seebeck coefficients with their limits, and the finite-recombination formula with a discrete ladder. A linear solve confirms that electron–hole friction drops out for equal densities. For an antimony film with rough model parameters at 300 K, the output gives a bipolar part of 1.96 W/mK in a total of 11.4 W/mK. Separate changes of scattering law, band shape, mobility and overlap, and of temperature with mobilities varying as $1/T$, move the bipolar part between about 0.9 and 3.6 W/mK.

## Check in Python

```python
"""Bipolar thermal conductivity of parallel electron (n) and hole (p) channels.

Result under test: at zero total charge current, with one temperature T and one
electrochemical potential shared by both channels,
    kappa = kappa_n + kappa_p + T*sigma_r*(S_n - S_p)**2,
    sigma_r = sigma_n*sigma_p/(sigma_n + sigma_p).
sigma_i: conductivity, S_i: Seebeck coefficient (S_n normally negative),
kappa_i: thermal conductivity of channel i at zero current in that channel.
Energies are in eV from the electron band edge; the hole band edge lies at
'overlap' (positive: semimetal, negative: gap). eta: chemical potential measured
into a band, divided by kT. The film example uses rough parameters for antimony.
"""
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import expit

e, kB, h, hbar, m0 = const.e, const.k, const.h, const.hbar, const.m_e
KE = kB / e  # V/K, also eV/K


def acoustic(energy):
    """Transport distribution shape for parabolic bands, acoustic phonons."""
    return energy


def moments(shape, eta, kT, points=6001):
    """Mean and variance of band energy / kT, weighted by shape*(-df/dE)."""
    t = np.linspace(0, np.sqrt(max(eta, 0) + 45), points)
    x = t * t
    weight = shape(kT * x) * 2 * t / (4 * np.cosh((x - eta) / 2) ** 2)
    norm = simpson(weight, x=t)
    mean = simpson(weight * x, x=t) / norm
    return mean, simpson(weight * (x - mean) ** 2, x=t) / norm


def density(eta, mass, T, alpha=0.0, points=6001):
    """Carrier density (m^-3); alpha (1/eV) is the Kane nonparabolicity."""
    t = np.linspace(0, np.sqrt(max(eta, 0) + 45), points)
    x = t * t
    a = alpha * KE * T * x
    states = np.sqrt(x * (1 + a)) * (1 + 2 * a)
    n_c = 2 * (2 * np.pi * mass * m0 * kB * T / h**2) ** 1.5
    return n_c * 2 / np.sqrt(np.pi) * simpson(states * expit(eta - x) * 2 * t, x=t)


def bipolar(T, s_n, s_p, S_n, S_p):
    return T * s_n * s_p / (s_n + s_p) * (S_n - S_p) ** 2


def channels(T, overlap, mu, s_n, s_p, shape_n=acoustic, shape_p=acoustic,
             points=6001):
    kT = KE * T
    eta_n, eta_p = mu / kT, (overlap - mu) / kT
    mean_n, var_n = moments(shape_n, eta_n, kT, points)
    mean_p, var_p = moments(shape_p, eta_p, kT, points)
    S_n, S_p = -KE * (mean_n - eta_n), KE * (mean_p - eta_p)
    return SimpleNamespace(
        eta_n=eta_n, eta_p=eta_p, S_n=S_n, S_p=S_p, s_n=s_n, s_p=s_p,
        k_n=s_n * T * KE**2 * var_n, k_p=s_p * T * KE**2 * var_p,
        k_b=bipolar(T, s_n, s_p, S_n, S_p), s_r=s_n * s_p / (s_n + s_p))


def film(T, overlap, mob_n, mob_p, m_n, m_p, alpha=0.0, points=6001, **shapes):
    """Neutral undoped film: the chemical potential follows from n = p."""
    kT = KE * T

    def charge(mu):
        return (density(mu / kT, m_n, T, alpha, points)
                - density((overlap - mu) / kT, m_p, T, alpha, points))
    mu = brentq(charge, -0.5, 0.7, xtol=1e-13)
    n = density(mu / kT, m_n, T, alpha, points)
    out = channels(T, overlap, mu, n * e * mob_n, n * e * mob_p,
                   points=points, **shapes)
    out.mu, out.n = mu, n
    return out


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# --- quadratures against polylogarithms --------------------------------------
for eta in (-3.0, 0.5, 3.3, 8.0):
    F0 = float(mp.log(1 + mp.exp(eta)))
    F1 = float(mp.re(-mp.polylog(2, -mp.exp(eta))))
    F2 = float(mp.re(-2 * mp.polylog(3, -mp.exp(eta))))
    mean, var = moments(acoustic, eta, 0.025)
    assert close(mean, 2 * F1 / F0, 1e-7)
    assert close(var, 3 * F2 / F0 - (2 * F1 / F0) ** 2, 1e-6)
    n_c = 2 * (2 * np.pi * m0 * kB * 300 / h**2) ** 1.5
    exact = n_c * float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))
    assert close(density(eta, 1.0, 300), exact, 1e-7)


# --- open circuit between two reservoirs with full Fermi functions -----------
def reservoir_test(T, overlap, mu, s_n, s_p):
    """Unit length, hot side left; returns worst relative deviation."""
    kT, dT = KE * T, 0.3
    depth = np.linspace(0, 1.6, 20001)
    energy_n, energy_p = depth, overlap - depth
    dist_n = s_n * depth / (kT * np.log1p(np.exp(mu / kT)))
    dist_p = s_p * depth / (kT * np.log1p(np.exp((overlap - mu) / kT)))

    def flow(energy, dist, dmu):
        hot = expit(-(energy - mu - dmu / 2) / (KE * (T + dT / 2)))
        cold = expit(-(energy - mu + dmu / 2) / (KE * (T - dT / 2)))
        diff = dist * (hot - cold)
        return (-simpson(diff, x=depth),
                simpson(diff * (energy - mu), x=depth))

    def total(dmu):
        return flow(energy_n, dist_n, dmu)[0] + flow(energy_p, dist_p, dmu)[0]
    dmu = brentq(total, -2e-3, 2e-3, xtol=1e-16)
    J_n, Q_n = flow(energy_n, dist_n, dmu)
    J_p, Q_p = flow(energy_p, dist_p, dmu)
    c = channels(T, overlap, mu, s_n, s_p)
    seebeck = (s_n * c.S_n + s_p * c.S_p) / (s_n + s_p)
    # each channel blocked on its own: separate chemical potential steps
    blocked = 0.0
    for energy, dist in ((energy_n, dist_n), (energy_p, dist_p)):
        step = brentq(lambda d: flow(energy, dist, d)[0], -2e-3, 2e-3, xtol=1e-16)
        blocked += flow(energy, dist, step)[1]
    # total variance of the transport spectrum, channels not separated
    w_n = dist_n / (4 * kT * np.cosh((energy_n - mu) / (2 * kT)) ** 2)
    w_p = dist_p / (4 * kT * np.cosh((energy_p - mu) / (2 * kT)) ** 2)
    raw = [simpson(w_n * energy_n**k + w_p * energy_p**k, x=depth)
           for k in range(3)]
    k_variance = (raw[2] - raw[1] ** 2 / raw[0]) / T
    k_all = c.k_n + c.k_p + c.k_b
    pairs = [((Q_n + Q_p) / dT, k_all), (k_variance, k_all),
             (blocked / dT, c.k_n + c.k_p),
             (J_p / dT, c.s_r * (c.S_p - c.S_n)),
             (J_n / dT, -c.s_r * (c.S_p - c.S_n)),
             (-dmu / dT, -seebeck)]
    return max(abs(a / b - 1) for a, b in pairs)


dev_semimetal = reservoir_test(300, 0.17, 0.09, 4e5, 7e5)
dev_gap = reservoir_test(400, -0.30, -0.12, 3e3, 1e3)
assert dev_semimetal < 3e-5  # finite temperature step, error of order (dT/T)^2
assert dev_gap < 1e-4        # the same, enlarged by (gap/kT)^2

# --- limits of the Seebeck difference ----------------------------------------
wide = channels(300, -0.6, -0.3, 1.0, 1.0)
assert close(wide.S_n - wide.S_p, -KE * (0.6 / (KE * 300) + 4), 1e-4)
deep = channels(300, 2.0, 0.9, 1.0, 1.0)
assert close(deep.S_n, -KE * np.pi**2 / 3 / deep.eta_n, 1e-4)
assert close(deep.S_p, KE * np.pi**2 / 3 / deep.eta_p, 1e-4)


# --- finite recombination: discrete ladder against closed form ---------------
def kappa_finite(k0, k_b, u):
    return 1 / (1 / (k0 + k_b) + k_b / (k0 * (k0 + k_b)) * np.tanh(u) / u)


def ladder(s_n, s_p, S_n, S_p, T, k0, g, length, nodes=300):
    """Node potentials of both channels and temperature, blocking ends."""
    step = length / (nodes - 1)
    link = np.array([[s_n, 0, s_n * S_n], [0, s_p, s_p * S_p],
                     [T * s_n * S_n, T * s_p * S_p,
                      k0 + T * (s_n * S_n**2 + s_p * S_p**2)]]) / step
    A, b = np.zeros((3 * nodes, 3 * nodes)), np.zeros(3 * nodes)
    for i in range(nodes - 1):
        a, c = slice(3 * i, 3 * i + 3), slice(3 * i + 3, 3 * i + 6)
        A[a, a] += link
        A[c, c] += link
        A[a, c] -= link
        A[c, a] -= link
    for i in range(nodes):
        rate = g * step * (0.5 if i in (0, nodes - 1) else 1.0)
        A[3 * i:3 * i + 2, 3 * i:3 * i + 2] += rate * np.array([[1, -1], [-1, 1]])
    b[2], b[-1] = 1.0, -1.0
    for row in (0, 2):  # redundant balances replaced by reference values
        A[row], b[row] = 0, 0
        A[row, row] = 1
    sol = np.linalg.solve(A, b)
    return length / (sol[2] - sol[-1])


for length in (0.1, 2.0, 20.0):
    p = dict(s_n=1.0, s_p=2.0, S_n=-0.7, S_p=1.1, T=1.0)
    k0, g = 0.9, 1.3
    k_b = bipolar(**p)
    lam = np.sqrt((2 / 3) / g / (1 + k_b / k0))
    assert close(ladder(k0=k0, g=g, length=length, **p),
                 kappa_finite(k0, k_b, length / (2 * lam)), 1e-3)
assert close(kappa_finite(0.9, 2.0, 1e-4), 0.9, 1e-6)
assert close(kappa_finite(0.9, 2.0, 1e7), 2.9, 1e-6)


def ambipolar_diffusion(s_r, eta_n, eta_p, m_n, m_p, T):
    d = 1e-3
    slopes = [(density(q + d, m, T) - density(q - d, m, T)) / (2 * d * kB * T)
              for q, m in ((eta_n, m_n), (eta_p, m_p))]
    return s_r / e**2 * (1 / slopes[0] + 1 / slopes[1])


n_dilute = density(-10.0, 1.0, 300)
D_n, D_p = KE * 300 * 0.05, KE * 300 * 0.08  # Einstein relation, m^2/s
s_r_dilute = n_dilute * e * 0.05 * 0.08 / 0.13
assert close(ambipolar_diffusion(s_r_dilute, -10, -10, 1, 1, 300),
             2 * D_n * D_p / (D_n + D_p), 1e-4)


# --- momentum exchange between electrons and holes ---------------------------
def with_friction(T, s_n, s_p, S_n, S_p, n, p, friction):
    A = np.array([[1, -1 / s_n - friction * p / n, -friction],
                  [1, -friction, -1 / s_p - friction * n / p],
                  [0, 1, 1]])
    _, J_n, J_p = np.linalg.solve(A, [S_n, S_p, 0])
    return -T * (S_n * J_n + S_p * J_p)


base = (1.0, 1.0, 2.0, -0.7, 1.1)
assert close(with_friction(*base, 1.0, 1.0, 5.0), bipolar(*base), 1e-10)
assert close(with_friction(*base, 1.0, 2.5, 0.8),
             1.8**2 / (1.5 + 0.8 * 1.5**2 / 2.5), 1e-10)

# --- worked example: antimony film, rough model parameters -------------------
T, overlap = 300.0, 0.17                  # K, eV
m_n, m_p = 0.50, 0.60                     # density-of-states masses, all pockets
mob_n, mob_p = 500e-4, 800e-4             # m^2/Vs
pockets_n, pockets_p = 3, 6
k_lat, thickness, length = 3.0, 100e-9, 10e-6
lifetime, drop = 10e-12, 10.0             # s, K across the length
args = (mob_n, mob_p, m_n, m_p)
f = film(T, overlap, *args)
coarse = film(T, overlap, *args, points=1501)
mesh_shift = abs(coarse.k_b / f.k_b - 1)
assert mesh_shift < 1e-5
sigma = f.s_n + f.s_p
S_tot = (f.s_n * f.S_n + f.s_p * f.S_p) / sigma
k_el = f.k_n + f.k_p
k_tot = k_lat + k_el + f.k_b
L0 = np.pi**2 / 3 * KE**2
S_diff_deg = KE * np.pi**2 / 3 * (1 / f.eta_n + 1 / f.eta_p)
k_deg = T * f.s_r * S_diff_deg**2
energy_gap_means = e * T * (f.S_p - f.S_n) / e
hidden = f.s_r * (f.S_p - f.S_n) * drop / length

# neglected effects, sized with the film's own numbers
k_tau = film(T, overlap, *args, shape_n=lambda E: E**1.5,
             shape_p=lambda E: E**1.5).k_b
alpha = 2.0


def kane(E):
    return E * (1 + alpha * E) / (1 + 2 * alpha * E) ** 2


nonpar = film(T, overlap, *args, alpha=alpha, shape_n=kane, shape_p=kane)
k_kane = bipolar(T, f.s_n, f.s_p, nonpar.S_n, nonpar.S_p)
inter = 0.3


def interpocket(mass_ratio):
    def shape(E):
        other = inter * mass_ratio**1.5 * np.sqrt(np.maximum(overlap - E, 0))
        return E * np.sqrt(E) / (np.sqrt(E) + other + 1e-300)
    return shape


k_inter = film(T, overlap, *args, shape_n=interpocket(m_p / m_n),
               shape_p=interpocket(m_n / m_p)).k_b
k_aniso = film(T, overlap, mob_n / 2, mob_p, m_n, m_p).k_b
k_low = film(T, overlap - 0.03, *args).k_b
k_high = film(T, overlap + 0.03, *args).k_b
k_temp = [film(t, overlap, mob_n * T / t, mob_p * T / t, m_n, m_p).k_b
          for t in (200.0, 400.0)]
D_a = ambipolar_diffusion(f.s_r, f.eta_n, f.eta_p, m_n, m_p, T)
k0 = k_lat + k_el
lam = np.sqrt(D_a * lifetime / (1 + f.k_b / k0))
k_finite = kappa_finite(k0, f.k_b, length / (2 * lam))
k_short = kappa_finite(k0, f.k_b, thickness / (2 * lam))
drag = with_friction(T, f.s_n, f.s_p, f.S_n, f.S_p, 1.0, 1.1, 1 / f.s_r)
m_pocket = m_n / pockets_n ** (2 / 3)
confinement = (hbar * np.pi / thickness) ** 2 / (2 * m_pocket * m0) / e
mfp_n = mob_n * hbar / e * (3 * np.pi**2 * f.n / pockets_n) ** (1 / 3)
mfp_p = mob_p * hbar / e * (3 * np.pi**2 * f.n / pockets_p) ** (1 / 3)

print(f"reservoir test, semimetal: worst rel. deviation {dev_semimetal:.1e}")
print(f"reservoir test, gapped: worst rel. deviation {dev_gap:.1e}")
print("Sb film, rough model parameters:")
print(f"T = {T:.0f} K, band overlap = {overlap:.2f} eV")
print(f"DOS masses n, p = {m_n:.2f}, {m_p:.2f} m_e")
print(f"mobilities n, p = {mob_n*1e4:.0f}, {mob_p*1e4:.0f} cm2/Vs")
print(f"pockets n, p = {pockets_n}, {pockets_p}")
print(f"lattice conductivity = {k_lat:.1f} W/mK")
print(f"thickness = {thickness*1e9:.0f} nm, length = {length*1e6:.0f} um")
print(f"pair lifetime = {lifetime*1e12:.0f} ps, T drop = {drop:.0f} K")
print("Results:")
print(f"chemical potential above electron edge = {f.mu*1e3:.1f} meV")
print(f"kT = {KE*T*1e3:.2f} meV, eta_n = {f.eta_n:.3f}, eta_p = {f.eta_p:.3f}")
print(f"density n = p = {f.n*1e-6:.3e} cm^-3")
print(f"sigma_n = {f.s_n/100:.0f} S/cm, sigma_p = {f.s_p/100:.0f} S/cm")
print(f"sigma_r = {f.s_r/100:.0f} S/cm, resistivity = {1e8/sigma:.1f} uOhm cm")
print(f"S_n = {f.S_n*1e6:.1f} uV/K, S_p = {f.S_p*1e6:.1f} uV/K")
print(f"S_p - S_n = {(f.S_p-f.S_n)*1e6:.1f} uV/K, total S = {S_tot*1e6:.1f} uV/K")
print(f"mean energy difference n - p = {energy_gap_means*1e3:.1f} meV")
print(f"kappa_n = {f.k_n:.3f} W/mK, kappa_p = {f.k_p:.3f} W/mK")
print(f"kappa_b = {f.k_b:.3f} W/mK (mesh shift {mesh_shift:.1e} relative)")
print(f"total kappa = {k_tot:.3f} W/mK, bipolar share = {100*f.k_b/k_tot:.1f} %")
print(f"Lorenz ratio L/L0 without, with kappa_b = {k_el/(sigma*T*L0):.3f}, "
      f"{(k_el+f.k_b)/(sigma*T*L0):.3f}")
print(f"hidden current density each way = {hidden*1e-4:.0f} A/cm2")
print("Neglected effects, kappa_b in W/mK unless stated:")
print(f"degenerate-limit Seebeck formula: {k_deg:.3f}")
print(f"energy-independent scattering time: {k_tau:.3f}")
print(f"nonparabolic, {alpha:.0f} per eV, same sigmas: {k_kane:.3f}")
print(f"scattering between pockets, weight {inter:.1f}: {k_inter:.3f}")
print(f"electron mobility halved: {k_aniso:.3f}")
print(f"overlap {overlap-0.03:.2f} / {overlap+0.03:.2f} eV: {k_low:.3f} / {k_high:.3f}")
print(f"200 K / 400 K, mobility as 1/T: {k_temp[0]:.3f} / {k_temp[1]:.3f}")
print(f"friction 1/sigma_r, p = 1.1 n: {drag:.3f}")
print(f"ambipolar diffusivity = {D_a*1e4:.1f} cm2/s, lambda = {lam*1e9:.0f} nm")
print(f"total kappa, blocking ends, {length*1e6:.0f} um: {k_finite:.3f} W/mK")
print(f"total kappa, blocking ends, {thickness*1e9:.0f} nm: {k_short:.3f} W/mK")
print(f"confinement energy in film = {confinement*1e3:.3f} meV")
print(f"mean free paths n, p (zero-temperature Fermi wavevector) = {mfp_n*1e9:.0f}, {mfp_p*1e9:.0f} nm")
print("checks complete")
```

Printed output:

```
reservoir test, semimetal: worst rel. deviation 3.8e-08
reservoir test, gapped: worst rel. deviation 1.1e-06
Sb film, rough model parameters:
T = 300 K, band overlap = 0.17 eV
DOS masses n, p = 0.50, 0.60 m_e
mobilities n, p = 500, 800 cm2/Vs
pockets n, p = 3, 6
lattice conductivity = 3.0 W/mK
thickness = 100 nm, length = 10 um
pair lifetime = 10 ps, T drop = 10 K
Results:
chemical potential above electron edge = 94.1 meV
kT = 25.85 meV, eta_n = 3.640, eta_p = 2.936
density n = p = 5.097e+19 cm^-3
sigma_n = 4083 S/cm, sigma_p = 6532 S/cm
sigma_r = 2512 S/cm, resistivity = 94.2 uOhm cm
S_n = -73.9 uV/K, S_p = 87.5 uV/K
S_p - S_n = 161.4 uV/K, total S = 25.4 uV/K
mean energy difference n - p = 48.4 meV
kappa_n = 2.521 W/mK, kappa_p = 3.876 W/mK
kappa_b = 1.963 W/mK (mesh shift 3.0e-12 relative)
total kappa = 11.359 W/mK, bipolar share = 17.3 %
Lorenz ratio L/L0 without, with kappa_b = 0.822, 1.074
hidden current density each way = 4055 A/cm2
Neglected effects, kappa_b in W/mK unless stated:
degenerate-limit Seebeck formula: 2.294
energy-independent scattering time: 3.580
nonparabolic, 2 per eV, same sigmas: 1.021
scattering between pockets, weight 0.3: 2.812
electron mobility halved: 1.215
overlap 0.14 / 0.20 eV: 2.061 / 1.860
200 K / 400 K, mobility as 1/T: 0.916 / 3.229
friction 1/sigma_r, p = 1.1 n: 1.945
ambipolar diffusivity = 41.0 cm2/s, lambda = 184 nm
total kappa, blocking ends, 10 um: 11.273 W/mK
total kappa, blocking ends, 100 nm: 9.435 W/mK
confinement energy in film = 0.156 meV
mean free paths n, p (zero-temperature Fermi wavevector) = 26, 33 nm
checks complete
```
